**Moreau-Yosida inversion in the Coulomb norm, tested on beryllium**

The program minimises $G[\sigma]+\|\sigma-\rho\|^2/(2\varepsilon)$, where $\rho$ is the target density, $\sigma$ the trial density and $G$ the non-interacting energy in a guiding potential. It follows $w_\varepsilon=J(\sigma_\varepsilon-\rho)/\varepsilon$, with $J$ the duality map of the norm, towards the least-norm potential that reproduces $\rho$. For an exchange-only LDA beryllium atom it asserts the bounds on the norm of $w_\varepsilon$ and on its distance to the known limit, for a Hartree and a Fermi-Amaldi guide. It also asserts the gradient of the regularised functional by finite differences and the minimum property against trial densities. A separate Zhao-Morrison-Parr orbital iteration must give the same potential when $1/\varepsilon=\lambda+1-1/N$. Further assertions cover the growth of the norm when the nucleus is left out of the guide, and a four-site model with a nonlinear duality map. The output shows that at $\varepsilon=10^{-4}$ the Hartree guide leaves level errors near 0.2 to 0.3 eV, while the Fermi-Amaldi guide leaves a nearly uniform shift of about $-2.6$ eV for this target.

## Check in Python

```python
"""Moreau-Yosida density-to-potential inversion and its Coulomb-norm case (ZMP).

Result under test: let sigma minimise G(sigma) + |sigma - rho|^2 / (2 eps), where
G = T_s + <v0, sigma>.  Then w_eps = J(sigma - rho)/eps tends, as eps -> 0, to the
least-norm potential w for which rho is the ground-state density of v0 + w.
rho: target density, v0: guiding potential, J: duality map of the chosen norm.
In the Coulomb norm J is the Coulomb potential and w_eps is the
Zhao-Morrison-Parr potential, with multiplier 1/eps if the guide is held fixed.
With a self-consistent Fermi-Amaldi term the multiplier is 1/eps - (1 - 1/N).
Radial densities are stored as electrons per grid node; atomic units inside.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar

EV = constants.value("Hartree energy in eV")
ANG = constants.value("Bohr radius") * 1e10

# ---------- spectral radial grid (Legendre-Lobatto nodes, mapped) ----------
degree, map_length, box_radius = 64, 2.0, 30.0
coef = np.zeros(degree + 1)
coef[degree] = 1.0
inner = np.sort(np.real(legendre.legroots(legendre.legder(coef))))
x = np.concatenate(([-1.0], inner, [1.0]))
P = legendre.legval(x, coef)
quad = 2.0 / (degree * (degree + 1) * P**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
D = P[:, None] / P[None, :] / gap
np.fill_diagonal(D, 0.0)
D[0, 0] = -degree * (degree + 1) / 4
D[-1, -1] = degree * (degree + 1) / 4
a = 2 * map_length / box_radius
r_all = map_length * (1 + x) / (1 - x + a)
drdx = map_length * (2 + a) / (1 - x + a)**2
stiff = D.T @ ((quad / drdx)[:, None] * D)      # integral of f' g' dr
r = r_all[1:-1]
cell = (quad * drdx)[1:-1]
T = 0.5 * stiff[1:-1, 1:-1] / np.sqrt(np.outer(cell, cell))
# Coulomb potential of node charges, open boundary (field continues outside)
J = np.linalg.inv(stiff[1:, 1:])[:-1, :-1] / np.outer(r, r)
J = 0.5 * (J + J.T)
# squared norm of a potential: (1/4pi) integral |grad w|^2 over all space
edge = stiff[1:-1, -1]
A = (stiff[1:-1, 1:-1] - np.outer(edge, edge) / stiff[-1, -1]) * np.outer(r, r)


def norm2(w):
    return w @ A @ w


def ground(v, pairs=2):
    """s levels, orbitals and node charges of `pairs` doubly filled orbitals."""
    e, c = eigh(T + np.diag(v))
    return e, c, 2 * np.sum(c[:, :pairs]**2, axis=1)


def response(e, c, pairs=2):
    chi = np.zeros_like(T)
    for o in range(pairs):
        B = c[:, o][:, None] * c[:, pairs:]
        chi += 4 * (B / (e[o] - e[pairs:])) @ B.T
    return chi


def proximal(v0, rho, eps, s):
    """Damped Newton ascent of the concave dual problem, with w = J s."""
    def dual(s):
        w = J @ s
        e, c, q = ground(v0 + w)
        return 2 * e[:2].sum() - w @ rho - 0.5 * eps * s @ w, e, c, q
    value, e, c, q = dual(s)
    for _ in range(200):
        step = np.linalg.solve(eps * np.eye(len(r)) - response(e, c) @ J,
                               q - rho - eps * s)
        size, t = np.max(np.abs(J @ step)), 1.0
        trial = dual(s + step)
        while trial[0] < value - 1e-8 and t > 1e-8:
            t /= 2
            trial = dual(s + t * step)
        s = s + t * step
        value, e, c, q = trial
        if t == 1.0 and size < 1e-6 * (1 + np.max(np.abs(J @ s))):
            return s, J @ s, e, q
    raise AssertionError("proximal problem did not converge")


def primal(v0, rho, eps, v):
    """Penalised functional at the ground-state density of v."""
    e, c, q = ground(v)
    d = q - rho
    return 2 * e[:2].sum() - v @ q + v0 @ q + d @ J @ d / (2 * eps)


# ---------- grid checks against closed-form hydrogenic results ----------
Z, N = 4, 4
nuclear = -Z / r
e_h, c_h, q_h = ground(nuclear, pairs=1)
assert abs(e_h[0] + Z**2 / 2) < 1e-6 and abs(e_h[1] + Z**2 / 8) < 1e-6
assert abs(q_h @ J @ q_h - 4 * 5 * Z / 8) < 1e-6

# ---------- target: beryllium, exchange-only local density approximation ----


def exchange(q):
    return -(3 * q / (np.pi * 4 * np.pi * r**2 * cell))**(1 / 3)


v_ks = nuclear + 0.75 * J @ ground(nuclear)[2]
for _ in range(400):
    q = ground(v_ks)[2]
    change = nuclear + J @ q + exchange(q) - v_ks
    v_ks = v_ks + 0.2 * change
    if np.max(np.abs(change)) < 1e-8:
        break
assert np.max(np.abs(change)) < 1e-6
e_ks, c_ks, rho = ground(v_ks)
kinetic = 2 * e_ks[:2].sum() - v_ks @ rho
total = kinetic + nuclear @ rho + 0.5 * rho @ J @ rho + 0.75 * exchange(rho) @ rho
assert abs(total + kinetic) < 1e-4              # virial theorem


def p_level(v):
    return eigh(T + np.diag(v + 1 / r**2), eigvals_only=True)[0]


assert p_level(v_ks) > e_ks[1]

print(f"Be, exchange-only LDA, box radius: {box_radius * ANG:.3f} angstrom")
print(f"total energy: {total * EV:.3f} eV; kinetic energy: {kinetic * EV:.3f} eV")
print(f"1s, 2s, 2p levels: {e_ks[0]*EV:.3f}, {e_ks[1]*EV:.3f}, {p_level(v_ks)*EV:.3f} eV")
print(f"2s level in atomic units: {e_ks[1]:.5f} hartree")

# ---------- inversion with two guiding potentials ----------
eps_list = [1.0, 1e-1, 1e-2, 1e-3, 1e-4]
guides = {"Hartree": nuclear + J @ rho,
          "Fermi-Amaldi": nuclear + (1 - 1 / N) * J @ rho}
one = np.ones(len(r))
found, limit, shifts = {}, {}, {}
for name, v0 in guides.items():
    w = v_ks - v0
    const = -(one @ A @ w) / (one @ A @ one)    # least-norm additive constant
    limit[name] = w + const
    top = norm2(limit[name])
    print(f"guide {name}: least-norm constant {const*EV:.4f} eV, "
          f"limit norm^2 {top*EV:.4f} eV")
    print("  eps | norm^2 | distance^2 to limit | 1s error | 2s error (all eV)")
    s, last, last_dist = np.zeros(len(r)), 0.0, np.inf
    for eps in eps_list:
        s, w_eps, e, q = proximal(v0, rho, eps, s)
        size, dist = s @ J @ s, norm2(w_eps - limit[name])
        assert last - 1e-6 <= size <= top + 1e-5
        assert dist <= top - size + 1e-5 and dist < last_dist
        assert p_level(v0 + w_eps) > e[1]       # closed shells 1s2 2s2
        last, last_dist = size, dist
        found[name, eps] = w_eps
        shifts[name, eps] = (e[:2] - e_ks[:2]) * EV
        d1, d2 = shifts[name, eps]
        print(f"  {eps:.0e} | {size*EV:.4f} | {dist*EV:.4f} | {d1:.4f} | {d2:.4f}")
    if name == "Hartree":
        assert dist < 0.01 * top
    else:
        assert abs(const + 1 / box_radius) < 1e-3
        print(f"  minus one over box radius: {-EV / box_radius:.4f} eV")
h_err, f_err = shifts["Hartree", 1e-4], shifts["Fermi-Amaldi", 1e-4]
assert f_err[1] < 0 and abs(f_err[1]) > 5 * abs(h_err[1])
assert abs(f_err[0] - f_err[1]) < 0.2 * abs(f_err[1])   # nearly a constant

print("Hartree guide: r (angstrom) | w at eps 1, 1e-2, 1e-4 | v_x of LDA (eV)")
for wanted in (0.02, 0.1, 0.3, 0.6, 1.0, 2.0, 4.0):
    i = np.argmin(np.abs(r * ANG - wanted))
    ws = [found["Hartree", eps][i] * EV for eps in (1.0, 1e-2, 1e-4)]
    print(f"  {r[i]*ANG:.4f} | {ws[0]:.3f}, {ws[1]:.3f}, {ws[2]:.3f} | "
          f"{exchange(rho)[i]*EV:.3f}")

# ---------- envelope gradient and minimum property ----------
v0, eps = guides["Hartree"], 0.1
s, w_eps, e, q = proximal(v0, rho, eps, np.zeros(len(r)))
direction = c_ks[:, 0]**2 - c_ks[:, 1]**2
t, ends = 1e-3, []
for sign in (1, -1):
    moved = rho + sign * t * direction
    w_moved = proximal(v0, moved, eps, s)[1]
    ends.append(primal(v0, moved, eps, v0 + w_moved))
slope = (ends[0] - ends[1]) / (2 * t)
assert abs(slope + w_eps @ direction) < 1e-4
print(f"envelope slope, finite difference: {slope*EV:.4f} eV; "
      f"from -w: {-w_eps @ direction * EV:.4f} eV")
best = primal(v0, rho, eps, v0 + w_eps)
rng = np.random.default_rng(1)
for _ in range(20):
    bump = rng.normal() * np.exp(-r / rng.uniform(0.3, 4))
    assert primal(v0, rho, eps, v0 + w_eps + bump) > best

# ---------- ZMP orbital iteration with self-consistent Fermi-Amaldi term ----
lam = 4.0
strength = lam + 1 - 1 / N
e, c, _ = ground(guides["Fermi-Amaldi"])
radius = np.max(np.abs(np.linalg.eigvals(J @ response(e, c))))
mix = 0.7 / (1 + strength * radius)
sigma = rho.copy()
for _ in range(8000):
    v_zmp = nuclear + (1 - 1 / N) * J @ sigma + lam * J @ (sigma - rho)
    res = ground(v_zmp)[2] - sigma
    if np.max(np.abs(J @ res)) < 1e-8:
        break
    sigma = sigma + mix * res
assert np.max(np.abs(J @ res)) < 1e-7
v0 = guides["Fermi-Amaldi"]
w_prox = proximal(v0, rho, 1 / strength, np.zeros(len(r)))[1]
mismatch = np.max(np.abs(v_zmp - v0 - w_prox))
wrong = np.max(np.abs(v_zmp - v0 - proximal(v0, rho, 1 / lam, np.zeros(len(r)))[1]))
assert mismatch < 1e-5 and wrong > 100 * mismatch
print(f"ZMP lambda {lam:.2f}: equivalent 1/eps {strength:.2f}, "
      f"largest potential difference {mismatch*EV:.1e} eV")
print(f"  same comparison with 1/eps = lambda: {wrong*EV:.4f} eV")

# ---------- nucleus left out of the guide: the norm keeps growing ----------
s, sizes = -rho, []
for eps in eps_list:
    s = proximal(np.zeros(len(r)), rho, eps, s)[0]
    sizes.append(s @ J @ s)
growth = np.diff(sizes)
assert np.all(growth > 0) and growth[-1] > 1.2 * growth[-2]
print("no guide, s orbitals only, norm^2 for the same eps values (eV):")
print("  " + ", ".join(f"{value * EV:.1f}" for value in sizes))

# ---------- nonlinear duality map: four sites, two electrons, 3-norm --------
hop = 1.0                                       # eV
v_site = np.array([0.1, -1.0, 0.5, 0.7])        # eV
H = np.diag(v_site) - hop * (np.eye(4, k=1) + np.eye(4, k=-1))
n_site = 2 * np.linalg.eigh(H)[1][:, 0]**2


def hopping_energy(n):
    n = np.maximum(n, 0)
    return -2 * hop * np.sum(np.sqrt(n[:-1] * n[1:]))


def site_potential(eps):
    """Direct minimisation over (sigma - rho)/eps at fixed electron number."""
    def cost(y):
        z = np.append(y, -y.sum())
        rise = (hopping_energy(n_site + eps * z) - hopping_energy(n_site)) / eps
        return rise + 0.5 * np.sum(np.abs(z)**3)**(2 / 3)

    def slope_of_cost(y):
        h = 1e-4
        return np.array([(cost(y + h * k) - cost(y - h * k)) / (2 * h)
                         for k in np.eye(3)])
    y = minimize(cost, [0.1, -0.3, 0.1], jac=slope_of_cost, method="BFGS",
                 options={"gtol": 1e-7}).x
    z = np.append(y, -y.sum())
    return np.abs(z) * z / np.sum(np.abs(z)**3)**(1 / 3)


dual_shift = minimize_scalar(lambda k: np.sum(np.abs(v_site + k)**1.5),
                             bounds=(-1, 1), method="bounded",
                             options={"xatol": 1e-10}).x
errors = [np.max(np.abs(site_potential(eps) - v_site - dual_shift))
          for eps in (1e-2, 1e-3, 1e-4)]
assert errors[2] < errors[1] < errors[0] and errors[2] < 5e-3
assert abs(dual_shift + v_site.mean()) > 10 * errors[2]
print(f"four sites, hopping {hop:.1f} eV, potential (eV): {v_site}")
print(f"  target site occupations (electrons): {np.round(n_site, 4)}")
print(f"  constant chosen by 3-norm: {dual_shift:.4f} eV; "
      f"by 2-norm: {-v_site.mean():.4f} eV")
print("  largest error at eps 1e-2, 1e-3, 1e-4 per eV: "
      + ", ".join(f"{err:.5f}" for err in errors) + " eV")
print("all good")
```

Output:

```
Be, exchange-only LDA, box radius: 15.875 angstrom
total energy: -387.035 eV; kinetic energy: 387.035 eV
1s, 2s, 2p levels: -103.218, -4.627, -1.243 eV
2s level in atomic units: -0.17003 hartree
guide Hartree: least-norm constant 0.0000 eV, limit norm^2 25.7225 eV
  eps | norm^2 | distance^2 to limit | 1s error | 2s error (all eV)
  1e+00 | 2.2464 | 14.4628 | 24.2384 | 3.4370
  1e-01 | 13.4195 | 3.5679 | 10.1411 | 1.9136
  1e-02 | 22.2954 | 0.7579 | 2.9242 | 0.9883
  1e-03 | 24.9491 | 0.1393 | 0.7661 | 0.4806
  1e-04 | 25.5620 | 0.0331 | 0.2583 | 0.2271
guide Fermi-Amaldi: least-norm constant -0.9175 eV, limit norm^2 7.4838 eV
  eps | norm^2 | distance^2 to limit | 1s error | 2s error (all eV)
  1e+00 | 0.1893 | 5.8949 | -1.7276 | -4.4844
  1e-01 | 2.1951 | 3.1815 | -3.0616 | -3.5686
  1e-02 | 4.4886 | 2.0738 | -3.4364 | -3.2499
  1e-03 | 5.4588 | 1.6556 | -2.9585 | -2.9182
  1e-04 | 5.8558 | 1.4080 | -2.5895 | -2.5848
  minus one over box radius: -0.9070 eV
Hartree guide: r (angstrom) | w at eps 1, 1e-2, 1e-4 | v_x of LDA (eV)
  0.0233 | -19.431, -69.798, -77.279 | -77.763
  0.0932 | -15.237, -52.446, -54.859 | -55.111
  0.3151 | -6.285, -16.728, -19.503 | -19.773
  0.5843 | -4.479, -8.071, -8.359 | -8.559
  1.0233 | -3.189, -5.823, -6.586 | -6.813
  1.9384 | -0.991, -2.378, -3.175 | -3.402
  4.1865 | -0.033, -0.058, -0.260 | -0.480
envelope slope, finite difference: 20.6120 eV; from -w: 20.6120 eV
ZMP lambda 4.00: equivalent 1/eps 4.75, largest potential difference 1.2e-06 eV
  same comparison with 1/eps = lambda: 0.9705 eV
no guide, s orbitals only, norm^2 for the same eps values (eV):
  125.5, 1317.2, 3663.8, 7374.7, 13932.8
four sites, hopping 1.0 eV, potential (eV): [ 0.1 -1.   0.5  0.7]
  target site occupations (electrons): [0.3139 1.3364 0.3065 0.0432]
  constant chosen by 3-norm: -0.1590 eV; by 2-norm: -0.0750 eV
  largest error at eps 1e-2, 1e-3, 1e-4 per eV: 0.14433, 0.01979, 0.00206 eV
all good
```
